# Why a Higher C/Si Ratio Suppresses Nitrogen and Promotes Aluminium in SiC

## A response larger than its cause

In a model of SiC epitaxy at 1900 K, the carbon supply is raised from half to twice the silicon supply. The supplies of silicon and dopants are held fixed. In a nitrogen-doped layer the nitrogen concentration falls from $9.0\times10^{15}$ to $4.5\times10^{14}\ \mathrm{cm^{-3}}$. In a separate aluminium-doped layer the aluminium concentration rises from $8.7\times10^{14}$ to $7.0\times10^{15}\ \mathrm{cm^{-3}}$.

A fourfold change in carbon has thus produced a twentyfold fall in nitrogen. It has also produced an eightfold rise in aluminium, which does not compete with carbon at all: nitrogen occupies carbon sites, aluminium occupies silicon sites.

Half of the explanation is that each dopant shares a sublattice with one host atom, so that the solid records the ratio of dopant to host pressure at the surface. The other half is that the growing crystal consumes carbon and silicon in equal numbers, so that added carbon depletes the silicon at the surface. Two derivations follow, one from irreversible growth kinetics and one from local equilibrium.

## Conventions

Let $P_i$ be the pressure of species $i$ supplied to the reactor and $p_i$ its pressure at the growing surface. Each gas molecule is taken to carry one atom of its species. All rates are per surface site. Gas transport is taken as linear, so the net flux of species $i$ to the surface is $H_i(P_i-p_i)$, with $H_i$ a constant. Temperature, crystal face, dopant supply and the chemical form of the gas species are held fixed.

Dopants are traces: terms of relative order $x_N$ or $x_{Al}$, the dopant fractions on their own sublattices, are dropped. The crystal then takes up C and Si at one common rate $R$:

$$H_C(P_C-p_C)=R=H_{Si}(P_{Si}-p_{Si}). \tag{1}$$

Equation (1) holds in both derivations. They differ in the second relation between $p_C$, $p_{Si}$ and $R$.

## First derivation: kinetics

**Site coverages.** The surface has carbon-type and silicon-type sites, each empty or holding one atom, without lateral interactions. On a carbon-type site let $v_C$ be the vacant fraction and $\theta_C,\theta_N$ the occupied fractions. Species $i$ adsorbs at rate $a_ip_iv_C$ and desorbs at rate $d_i\theta_i$. If both are fast compared with burial by the next layer, they balance:

$$a_ip_iv_C=d_i\theta_i\quad\Rightarrow\quad \theta_i=b_ip_iv_C,\qquad b_i=\frac{a_i}{d_i}.$$

The fractions add to one, so $v_C(1+b_Cp_C+b_Np_N)=1$, and

$$\theta_N=\frac{b_Np_N}{1+b_Cp_C+b_Np_N}. \tag{2}$$

This is the competitive Langmuir isotherm. The silicon-type sites obey the same formula with Si and Al in place of C and N. Carbon does not appear there. If $p_{Si}$ and $p_{Al}$ were held fixed at the surface, added carbon would leave the aluminium coverage unchanged.

**From coverage to composition.** An atom is buried together with a partner on the other sublattice. In mean field,

$$R=\nu\theta_C\theta_{Si},\qquad R_N=s_N\nu\theta_N\theta_{Si},\qquad R_{Al}=s_{Al}\nu\theta_{Al}\theta_C,$$

where $s_N$ and $s_{Al}$ allow a dopant to be buried more or less readily than its host atom. The solid records a ratio of fluxes:

$$x_N=\frac{R_N}{R}=s_N\frac{\theta_N}{\theta_C}=A_N\frac{p_N}{p_C},\qquad A_N=s_N\frac{b_N}{b_C}. \tag{3}$$

The vacant fraction has cancelled, so it is this pressure ratio, not the blocking of sites, that suppresses nitrogen. In the example, removing site saturation altogether makes the responses larger: a 24-fold fall in nitrogen and an 11-fold rise in aluminium. In the same way,

$$x_{Al}=\frac{R_{Al}}{R}=A_{Al}\frac{p_{Al}}{p_{Si}},\qquad A_{Al}=s_{Al}\frac{b_{Al}}{b_{Si}}. \tag{4}$$

The question is now how the two host pressures respond to the supply.

**Response of the host pressures.** Assume that the dopants are also scarce on the surface, $b_Np_N\ll1+b_Cp_C$ and $b_{Al}p_{Al}\ll1+b_{Si}p_{Si}$. A small fraction in the solid does not guarantee this if $s_N$ or $s_{Al}$ is small: in the example, $b_N=500\ \mathrm{Torr^{-1}}$ at the same $A_N$ would cut the nitrogen and aluminium factors from 20 and 8.1 to 12 and 5.4. Under this assumption the burial law is

$$R(p_C,p_{Si})=\nu\,\frac{b_Cp_C}{1+b_Cp_C}\,\frac{b_{Si}p_{Si}}{1+b_{Si}p_{Si}}. \tag{5}$$

Its derivative with respect to $p_C$ is

$$R_C=\frac{\partial R}{\partial p_C}=\frac{\nu\theta_{Si}b_C}{(1+b_Cp_C)^2}>0,$$

and $R_S=\partial R/\partial p_{Si}$ is positive for the same reason.

Add a little carbon at fixed $P_{Si}$. The differential of (1) is

$$H_C(dP_C-dp_C)=R_C\,dp_C+R_S\,dp_{Si}=-H_{Si}\,dp_{Si}.$$

The second equality gives

$$dp_{Si}=-\frac{R_C}{H_{Si}+R_S}\,dp_C. \tag{6}$$

Substitute this into $H_C(dP_C-dp_C)=-H_{Si}\,dp_{Si}$ and collect the terms in $dp_C$:

$$H_C\,dP_C=\left[H_C+\frac{H_{Si}R_C}{H_{Si}+R_S}\right]dp_C.$$

With $D=H_CH_{Si}+H_{Si}R_C+H_CR_S$, this and (6) become

$$\frac{dp_C}{dP_C}=\frac{H_C(H_{Si}+R_S)}{D}>0,\qquad \frac{dp_{Si}}{dP_C}=-\frac{H_CR_C}{D}<0. \tag{7}$$

Added carbon raises the growth rate, and faster growth draws down the silicon. Exchanging the labels C and Si covers the other way of raising C/Si: removing silicon at fixed carbon supply also lowers $p_{Si}$ and raises $p_C$.

If burial is made very slow, $R_C$ and $R_S$ tend to zero. Then $dp_C/dP_C\to1$ and $dp_{Si}/dP_C\to0$, so nitrogen is still suppressed but the aluminium response vanishes. With $\nu$ reduced ten-thousandfold in the example, the same fourfold increase in carbon multiplies nitrogen by 0.25 and aluminium by 1.001. The aluminium effect in this model therefore comes from consumption by growth.

**Depletion of the dopant.** The dopant must also cross the gas layer. For nitrogen, $H_N(P_N-p_N)=x_NR$. Equation (3) gives $p_N=x_Np_C/A_N$, hence

$$H_NP_N=x_N\left(\frac{H_Np_C}{A_N}+R\right),\qquad x_N=\frac{A_NP_N}{p_C+A_NR/H_N}. \tag{8}$$

For aluminium, the same steps give

$$x_{Al}=\frac{A_{Al}P_{Al}}{p_{Si}+A_{Al}R/H_{Al}}. \tag{9}$$

When carbon is added, $p_C$ rises. So does $R=H_{Si}(P_{Si}-p_{Si})$, because $p_{Si}$ falls. Both terms in the denominator of (8) grow, and nitrogen falls.

For aluminium the two terms in (9) move in opposite directions. Inserting $R$ gives

$$x_{Al}=\frac{A_{Al}P_{Al}}{(1-g)p_{Si}+gP_{Si}},\qquad g=\frac{A_{Al}H_{Si}}{H_{Al}}. \tag{10}$$

At fixed $P_{Si}$, a fall in $p_{Si}$ raises $x_{Al}$ if $g<1$. At $g=1$ nothing changes, and for $g>1$ the trend reverses: aluminium is then captured so efficiently that faster growth mainly dilutes it.

When silicon is removed instead, $p_{Si}$ falls, and so does $R=H_C(P_C-p_C)$, because $p_C$ rises. Aluminium therefore rises for any $g$. The condition moves to nitrogen, which falls if $A_NH_C/H_N<1$.

## Second derivation: local equilibrium

Now suppose that atoms leave the solid surface as readily as they join it, so that the surface is close to equilibrium with the gas just above it. Growth is then limited by transport, and no burial law is needed.

**Site occupation.** Consider one carbon site of the solid in contact with the gas. It may be vacant, hold C or hold N. Let $f_i$ be the free energy of placing atom $i$ in the vacant site and $\mu_i$ its chemical potential in the gas. The statistical weights are $1$ for the vacancy and $e^{(\mu_i-f_i)/kT}$ for an atom. In an ideal gas $\mu_i=\mu_i^0+kT\ln p_i$, with $p_i$ measured in a fixed unit of pressure. Each weight therefore has the form $w_ip_i$, with $w_i=e^{(\mu_i^0-f_i)/kT}$, and

$$x_N=\frac{w_Np_N}{1+w_Cp_C+w_Np_N}.$$

This is again Langmuir's formula, now obtained without rates. Few sites in the solid are vacant, so the 1 may be dropped. The nitrogen term is also small beside the carbon term, which leaves

$$x_N=\frac{w_N}{w_C}\frac{p_N}{p_C}. \tag{11}$$

This is (3) with $A_N=w_N/w_C$. Silicon sites give (4) with $A_{Al}=w_{Al}/w_{Si}$.

**The coupling.** Adding one SiC pair to the crystal costs a free energy $G$, which is fixed at given temperature for trace doping. Equilibrium requires $\mu_C+\mu_{Si}=G$. Inserting the ideal-gas form,

$$kT\ln(p_Cp_{Si})=G-\mu_C^0-\mu_{Si}^0\quad\Rightarrow\quad p_Cp_{Si}=K(T). \tag{12}$$

The surface pressures can change only in opposite directions. To find which way they move, put $p_{Si}=K/p_C$ into (1) and rearrange:

$$H_Cp_C-\frac{H_{Si}K}{p_C}=H_CP_C-H_{Si}P_{Si}. \tag{13}$$

The left side increases steadily from $-\infty$ to $+\infty$ as $p_C$ runs from zero to infinity, so there is one solution. The right side increases when carbon is added and when silicon is removed. In either case $p_C$ rises and $p_{Si}=K/p_C$ falls. The dopant balance that led to (8) and (9) used (1), (3) and (4), not the burial law. Those formulas and their conditions therefore carry over with the new meaning of $A_N$ and $A_{Al}$.

Equilibrium adds something that the kinetic route does not give in general. When dopant depletion is negligible,

$$x_Nx_{Al}=\frac{A_NA_{Al}P_NP_{Al}}{K}, \tag{14}$$

where the two fractions may come from separate layers grown with the same host supplies. Nitrogen must then fall by the same factor by which aluminium rises.

## A shared limit

Take equal transport rates $H$ for C and Si, and write $r=P_C/P_{Si}$ and $\Delta=P_C-P_{Si}=(r-1)P_{Si}$. Equation (1) then gives $p_C=p_{Si}+\Delta$.

In the kinetic model at low coverage, (5) reduces to $R=\kappa p_Cp_{Si}$ with $\kappa=\nu b_Cb_{Si}$. Setting this equal to $H(P_{Si}-p_{Si})$ gives

$$\kappa p_{Si}^2+(\kappa\Delta+H)p_{Si}-HP_{Si}=0. \tag{15}$$

For $r>1$ and fast burial, $\kappa\Delta\gg H$ and $p_{Si}\ll\Delta$. The quadratic term and the lone $H$ may then be dropped:

$$p_{Si}\simeq\frac{HP_{Si}}{\kappa\Delta}=\frac{H}{\kappa(r-1)},\qquad p_C\simeq(r-1)P_{Si}.$$

In the equilibrium model, $p_C(p_C-\Delta)=K$ has the positive root

$$p_C=\frac{\Delta+\sqrt{\Delta^2+4K}}{2}. \tag{16}$$

For $\Delta\gg\sqrt K$ this gives $p_C\simeq\Delta$ and $p_{Si}\simeq K/\Delta$. At fixed $P_{Si}$ and with negligible dopant depletion, both models therefore predict $x_N\propto1/(r-1)$ and $x_{Al}\propto r-1$. It is the excess of carbon over silicon that matters, which is why the response can exceed the change in supply.

The ratio alone does not fix the trend if both supplies change. Let $(P_C,P_{Si})$ go from $(1,2)$ to $(6,10)$ in some unit of pressure, so that C/Si rises from 0.5 to 0.6. When the scarce species is almost used up, $p_{Si}\simeq P_{Si}-P_C$ in both models. It rises from about 1 to about 4, and aluminium falls.

## Reading the example

The example uses the kinetic model with $P_{Si}=0.02$ Torr, $P_N=0.002$ Torr and $P_{Al}=2\times10^{-7}$ Torr. The other parameters are $b_C=b_{Si}=20\ \mathrm{Torr^{-1}}$, $\nu=1000\ \mathrm{s^{-1}}$, $A_N=10^{-7}$ and $A_{Al}=10^{-3}$. All transport rates are $H=423\ \mathrm{s^{-1}\,Torr^{-1}}$.

At C/Si = 2 the surface pressures are $p_C=0.02135$ and $p_{Si}=0.00135$ Torr. Transport gives

$$R=423\times(0.02-0.00135)=7.89\ \mathrm{s^{-1}}.$$

The coverages are $\theta_C=0.427/1.427=0.299$ and $\theta_{Si}=0.027/1.027=0.0263$. Burial therefore gives $1000\times0.299\times0.0263=7.9\ \mathrm{s^{-1}}$, in agreement. With bilayers 2.5 Å high, the growth rate is 7.1 µm/h.

With $4.81\times10^{22}$ sites per $\mathrm{cm^3}$ on each sublattice, and negligible nitrogen depletion,

$$n_N=4.81\times10^{22}\times\frac{10^{-7}\times0.002}{0.02135}=4.5\times10^{14}\ \mathrm{cm^{-3}}.$$

For aluminium, $A_{Al}R/H=10^{-3}\times0.01865=1.9\times10^{-5}$ Torr, which is 1.4 % of $p_{Si}$. Equation (9) gives

$$n_{Al}=4.81\times10^{22}\times\frac{10^{-3}\times2\times10^{-7}}{0.00135+0.00002}=7.0\times10^{15}\ \mathrm{cm^{-3}}.$$

The twentyfold fall in nitrogen can now be divided into two factors. At C/Si = 0.5, carbon is scarce and 11 % of its supplied pressure remains at the surface ($0.00107/0.01$). At C/Si = 2, 53 % remains ($0.02135/0.04$). The fourfold change in supply is multiplied by this fivefold change in the unused fraction. Meanwhile $p_{Si}$ falls from 0.01107 to 0.00135 Torr, a factor of 8.2. Aluminium depletion trims the resulting rise to 8.1.

Between C/Si = 2 and 3 the fast-burial law would double the aluminium concentration, but it rises by a factor of 1.5. Finite burial speed alone would reduce the factor to about 1.85; most of the shortfall arises because the carbon coverage is no longer low: it grows from 0.30 to 0.45, a factor of 1.5, while $p_C$ grows by 1.9. Since $\theta_{Si}=R/(\nu\theta_C)$ and $R$ changes by about 2 %, the silicon coverage falls by about 1.5 rather than 2.

## What each derivation assumes

The kinetic derivation assumes that adsorption is fast and burial irreversible. The equilibrium derivation assumes that host and dopant atoms both exchange between solid and gas. The selectivities differ accordingly: the first contains surface binding and burial rates, the second the free energies of atoms in the solid.

Equation (14) can usually tell the two apart. It cannot at low coverage with fast burial, where the kinetic model also gives a constant product if the supply of the scarce host is held fixed, and at higher coverage two particular supply settings can give equal products by coincidence. In the example nitrogen falls 20-fold and aluminium rises 8.1-fold, so their product is not constant. The reason is that $p_Cp_{Si}$ grows from $1.2\times10^{-5}$ to $2.9\times10^{-5}\ \mathrm{Torr^2}$. An equilibrium model matched at C/Si = 1 would have $K=0.00442^2=1.95\times10^{-5}\ \mathrm{Torr^2}$. Equation (16) then gives $p_C=0.0017$ and $0.0209$ Torr at the two end ratios. With dopant depletion neglected, both dopants would change by a factor of about 12.5, in opposite directions.

For the host atoms, a reversible law connects the two pictures:

$$R=\nu(\theta_C\theta_{Si}-K'v_Cv_{Si}). \tag{17}$$

Raising either host pressure increases its coverage and reduces its vacancies, so $R_C$ and $R_S$ stay positive and (7) still holds. Setting $K'=0$ recovers irreversible growth. Letting $\nu\to\infty$ at finite $R$ forces $b_Cb_{Si}p_Cp_{Si}=K'$, which is (12).

With $K'$ set by an assumed etch rate of 0.5 µm/h without sources, $p_C$ rises 16.5-fold instead of 20-fold, and $p_{Si}$ falls 7.6-fold instead of 8.2-fold. The two factors move closer together, as the approach to equilibrium requires. This estimate covers the host pressures; dopant release during etching is not included.

The fast-adsorption assumption can also be sized. With every impinging atom sticking, finite exchange changes the dopant concentrations by at most 0.3 % at C/Si = 0.5 and 2. Lower sticking slows the exchange and weakens this assumption: with 1 % sticking the changes reach about 25 %.

## Relation to real epitaxy

The temperature, supplied silicon pressure and growth rate lie in the rough regime of hot-wall 4H-SiC epitaxy. At C/Si = 0.5, however, the surface silicon pressure of 0.011 Torr exceeds the vapour pressure of liquid silicon at 1900 K, roughly 0.007 to 0.009 Torr. The supplied 0.02 Torr exceeds it at every ratio. If silicon arrives as atomic vapour, droplets could therefore form in the gas throughout the range, and on the surface as well below C/Si of about 0.6 to 0.8. The carbon pressures cannot be read as atomic vapour, which over graphite at 1900 K is only of order $10^{-9}$ Torr; they stand for a hydrocarbon carrier in hydrogen. Between silicon droplets and graphite, SiC at this temperature is stable over only about a thirtyfold range of silicon activity, which limits how far the equilibrium $r-1$ law can hold. The example then illustrates the model rather than a usable growth condition. The selectivities were chosen to give useful doping levels, so the absolute concentrations are not predictions, and C/Si = 3 is well above the usual ratios near one. Real carbon and silicon carriers diffuse differently. If carbon transport is 20 % faster, the balance point $H_CP_C=H_{Si}P_{Si}$ moves to C/Si = 0.83; between ratios 0.5 and 2, nitrogen then falls 18-fold and aluminium rises 7.7-fold. Charged dopants also respond to the Fermi level. The largest tabulated concentration, $1.0\times10^{16}\ \mathrm{cm^{-3}}$, is small beside the estimated intrinsic carrier density of $1.2\times10^{17}\ \mathrm{cm^{-3}}$ at growth, and the associated factor is about 1.04. Real carriers such as C$_2$H$_2$ and N$_2$ hold two atoms, which changes the pressure laws. Near equilibrium, the chemical potential per atom then varies as half the logarithm of the pressure. With C$_2$H$_2$ as the carbon carrier and carbon in large excess, both dopants would respond as the square root of $r-1$, in opposite directions, rather than as $r-1$ itself. Surface steps, the dependence of binding on crystal face and changes in gas chemistry are not sized here.

Atomic concentration is not carrier concentration. With a rough acceptor level of 0.2 eV and no donors, the $7.0\times10^{15}\ \mathrm{cm^{-3}}$ of aluminium at C/Si = 2 supplies about $3\times10^{15}$ holes per $\mathrm{cm^3}$ at 300 K, so roughly half of it is ionized. This takes a hole density-of-states mass of one electron mass; a mass of 2.6 would give about 70 %, and a level of 0.22 eV about 35 %.

Within the model, a high C/Si ratio favours aluminium doping with little nitrogen, and a low ratio favours nitrogen doping. This rule assumes that one host supply is changed at a time, that dopant capture satisfies the conditions found above, and that growth remains stoichiometric, without silicon droplets or excess carbon. The remaining values are in the numerical output.

## Computed values

```
Temperature: 1900 K
Supplied Si, N, Al pressures: 0.02, 0.002, 2e-07 Torr
Gas transfer velocity: 100 cm/s
Langmuir constant of C and of Si: 20 1/Torr
Burial rate constant nu: 1000 1/s
Selectivities A_N, A_Al: 1.0e-07, 1.0e-03 (no unit)
Rough cell a, c: 3.1, 10.0 angstrom
Bilayer height: 2.50 angstrom
Sites per sublattice: 4.806e+22 cm^-3
Transport rate H per site: 423.0 1/(s Torr)
C/Si=0.50: p_C=0.00107 Torr, p_Si=0.01107 Torr, growth=3.40 um/h, N=9.03e+15 cm^-3, Al=8.68e+14 cm^-3
C/Si=0.75: p_C=0.00223 Torr, p_Si=0.00723 Torr, growth=4.86 um/h, N=4.31e+15 cm^-3, Al=1.33e+15 cm^-3
C/Si=1.00: p_C=0.00442 Torr, p_Si=0.00442 Torr, growth=5.93 um/h, N=2.18e+15 cm^-3, Al=2.17e+15 cm^-3
C/Si=1.50: p_C=0.01204 Torr, p_Si=0.00204 Torr, growth=6.84 um/h, N=7.99e+14 cm^-3, Al=4.68e+15 cm^-3
C/Si=2.00: p_C=0.02135 Torr, p_Si=0.00135 Torr, growth=7.10 um/h, N=4.50e+14 cm^-3, Al=7.01e+15 cm^-3
C/Si=3.00: p_C=0.04091 Torr, p_Si=0.00091 Torr, growth=7.27 um/h, N=2.35e+14 cm^-3, Al=1.03e+16 cm^-3
Factors below: value at C/Si=2 over value at C/Si=0.5 (no unit)
Model: N factor 0.0499, Al factor 8.071
Model: N falls 20.0-fold, Al rises 8.1-fold
Burial slowed 10^4-fold: N factor 0.2499, Al factor 1.0009
Si supply halved from C/Si=1 at fixed C: N factor 0.399, Al factor 4.128
Finite exchange, C/Si=0.5: N change +0.3 %, Al change +0.1 %
Finite exchange, C/Si=2.0: N change +0.1 %, Al change +0.2 %
Impingement rate per site (unit sticking): 1.27e+05 1/(s Torr)
Finite exchange: N factor 0.0498, Al factor 8.084
C transport 20 % faster: N factor 0.0569, Al factor 7.681
Assumed etch rate without sources: 0.5 um/h
Host pressures, model: p_C rises 20.05-fold, p_Si falls 8.18-fold
Host pressures, with etching: p_C rises 16.46-fold, p_Si falls 7.59-fold
Al depletion term A_Al R/(H p_Si) at C/Si=2: 1.38 %
Rough hot gap 2.6 eV; masses 0.8, 1.0 electron masses
Intrinsic carrier density at growth: 1.21e+17 cm^-3
Largest dopant density in table: 1.03e+16 cm^-3
Largest Fermi-level factor: 1.044 (no unit)
Rough Al acceptor level: 0.2 eV; degeneracy 4
Holes at 300 K for C/Si=2, no donors: 3.22e+15 cm^-3
Ionized Al fraction at 300 K: 46 %
```
